# The Landé interval rule and the centre of a term: test program

```python
"""Lande interval rule and centre of gravity of an LS term.

Result under test: to first order in H_SO = sum_i xi(r_i) l_i.s_i, a term
(L, S) has level shifts E(J) with
    E(J) - E(J-1) = A J   and   sum_J (2J+1) E(J) = 0.
It rests on P T_ab P = A L_a S_b, where T_ab = sum_i xi(r_i) l_ia s_ib
and P projects on the term.
Symbols: L, S, J total orbital, spin and full angular momentum (units hbar);
zeta = radial mean of xi for a shell (Ry); A = term constant (Ry).
Everything is computed from matrices between Slater determinants.
"""
import itertools
import numpy as np
from scipy.linalg import block_diag
from scipy.constants import physical_constants

RY_TO_CM = physical_constants["Rydberg constant"][0] / 100.0


def angular_matrices(qn):
    """x, y, z matrices of an angular momentum qn, states m = qn ... -qn."""
    m = np.arange(float(qn), -qn - 1, -1)
    up = np.diag(np.sqrt(qn * (qn + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


def many_body(h, dets):
    """Matrix of sum_i h(i) between determinants (sorted orbital tuples)."""
    index = {d: k for k, d in enumerate(dets)}
    out = np.zeros((len(dets), len(dets)), complex)
    for d in dets:
        for q in d:
            rest = [o for o in d if o != q]
            for p in np.nonzero(np.abs(h[:, q]) > 1e-14)[0]:
                p = int(p)
                if p in rest:
                    continue
                crossed = sum(min(p, q) < o < max(p, q) for o in rest)
                new = tuple(sorted(rest + [p]))
                out[index[new], index[d]] += (-1) ** crossed * h[p, q]
    return out


def configuration(shells):
    """shells: list of (l, electrons, zeta). Returns L, S, T matrices."""
    choices, start = [], 0
    for l, n, _ in shells:
        size = 2 * (2 * l + 1)
        choices.append(itertools.combinations(range(start, start + size), n))
        start += size
    dets = [sum(c, ()) for c in itertools.product(*choices)]
    spin = angular_matrices(0.5)
    l1 = [block_diag(*[np.kron(angular_matrices(l)[a], np.eye(2))
                       for l, _, _ in shells]) for a in range(3)]
    s1 = [np.kron(np.eye(start // 2), spin[a]) for a in range(3)]
    zeta = np.diag(np.concatenate(
        [np.full(2 * (2 * l + 1), z) for l, _, z in shells]))
    L = [many_body(x, dets) for x in l1]
    S = [many_body(x, dets) for x in s1]
    T = [[many_body(zeta @ l1[a] @ s1[b], dets) for b in range(3)]
         for a in range(3)]
    assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
    assert np.allclose(S[0] @ S[1] - S[1] @ S[0], 1j * S[2])
    return L, S, T


def square(V):
    return sum(x @ x for x in V)


def term_basis(L, S, Lq, Sq):
    """Orthonormal states of the term; it must occur only once."""
    w, v = np.linalg.eigh(square(L) + 100 * square(S))
    C = v[:, np.abs(w - Lq * (Lq + 1) - 100 * Sq * (Sq + 1)) < 1e-6]
    assert C.shape[1] == round((2 * Lq + 1) * (2 * Sq + 1))
    return C


def j_subspaces(V, J2):
    """Split the space spanned by the columns of V by the value of J."""
    w, u = np.linalg.eigh(V.conj().T @ J2 @ V)
    two_j = np.rint(np.sqrt(1 + 4 * w) - 1).astype(int)
    assert np.allclose(w, two_j / 2 * (two_j / 2 + 1), atol=1e-8)
    return {t / 2: V @ u[:, two_j == t] for t in sorted(set(two_j.tolist()))}


def level_energies(H, spaces):
    """One energy per J; H must be a multiple of 1 on each J subspace."""
    energies = {}
    for J, W in spaces.items():
        h = W.conj().T @ H @ W
        assert len(h) == round(2 * J + 1)
        energies[J] = np.trace(h).real / len(h)
        assert np.allclose(h, energies[J] * np.eye(len(h)), atol=1e-11)
    return energies


def weighted_sum(E):
    return sum((2 * J + 1) * e for J, e in E.items())


def clean(x, digits):
    """Fixed-point text without a negative zero."""
    return f"{round(x, digits) + 0.0:.{digits}f}"


# ---- the rule in several configurations --------------------------------
zeta_d = 0.002
zp, zd = 0.006, 0.001
up, down = 0.5, -0.5
full_up = [(zeta_d, m, up) for m in range(-2, 3)]
# name, shells, L, S, occupied (zeta, m, m_s) of the stretched determinant
cases = [
    ("d2 3F", [(2, 2, zeta_d)], 3, 1.0,
     [(zeta_d, 2, up), (zeta_d, 1, up)]),
    ("d3 4F", [(2, 3, zeta_d)], 3, 1.5,
     [(zeta_d, 2, up), (zeta_d, 1, up), (zeta_d, 0, up)]),
    ("d8 3F", [(2, 8, zeta_d)], 3, 1.0,
     full_up + [(zeta_d, m, down) for m in (2, 1, 0)]),
    ("pd 3F", [(1, 1, zp), (2, 1, zd)], 3, 1.0,
     [(zp, 1, up), (zd, 2, up)]),
    ("pd 3D", [(1, 1, zp), (2, 1, zd)], 2, 1.0, None),
]
print(f"zeta of the d shell in d2, d3, d8: {zeta_d:.4f} Ry")
print(f"pd configuration: zeta_p = {zp:.4f} Ry, zeta_d = {zd:.4f} Ry")
print("First order, from matrices between determinants:")
for name, shells, Lq, Sq, stretched in cases:
    L, S, T = configuration(shells)
    C = term_basis(L, S, Lq, Sq)
    P = C.conj().T
    contraction = sum(L[a] @ T[a][b] @ S[b]
                      for a in range(3) for b in range(3))
    A = (np.trace(P @ contraction @ C).real / C.shape[1]
         / (Lq * (Lq + 1) * Sq * (Sq + 1)))
    for a in range(3):
        for b in range(3):
            assert np.allclose(P @ T[a][b] @ C, A * P @ L[a] @ S[b] @ C,
                               atol=1e-11)
    if stretched is not None:
        A_det = sum(z * m * ms for z, m, ms in stretched) / (Lq * Sq)
        assert abs(A - A_det) < 1e-12
    H = T[0][0] + T[1][1] + T[2][2]
    J2 = square([L[a] + S[a] for a in range(3)])
    E = level_energies(H, j_subspaces(C, J2))
    Js = sorted(E)
    assert Js[0] == abs(Lq - Sq) and Js[-1] == Lq + Sq
    for J in Js[1:]:
        assert abs(E[J] - E[J - 1] - A * J) < 1e-11
    assert abs(weighted_sum(E)) < 1e-11
    gaps = ", ".join(f"{(E[J] - E[J - 1]) * 1e3:.4f} (J={J:g})"
                     for J in Js[1:])
    print(f"  {name}: A = {A * 1e3:.4f} mRy; E(J)-E(J-1) in mRy: {gaps}")

# ---- worked example: d2 with all terms ---------------------------------
L, S, T = configuration([(2, 2, zeta_d)])
H = T[0][0] + T[1][1] + T[2][2]
J2 = square([L[a] + S[a] for a in range(3)])
terms = {"3F": (3, 1, 0.00), "1D": (2, 0, 0.08), "3P": (1, 1, 0.10),
         "1G": (4, 0, 0.14), "1S": (0, 0, 0.35)}
basis = {t: term_basis(L, S, q[0], q[1]) for t, q in terms.items()}
assert sum(C.shape[1] for C in basis.values()) == len(H)
H0 = sum(terms[t][2] * C @ C.conj().T for t, C in basis.items())
spaces = j_subspaces(basis["3F"], J2)
first = level_energies(H, spaces)
# the spin-orbit operator does not couple 3F to 3P
assert np.linalg.norm(basis["3P"].conj().T @ H @ basis["3F"]) < 1e-11


def second_order(J, partner):
    coupling = basis[partner].conj().T @ H @ spaces[J]
    return (-np.linalg.norm(coupling) ** 2 / (2 * J + 1)
            / (terms[partner][2] - terms["3F"][2]))


def full_levels(scale):
    """Lowest 21 states of the whole configuration, sorted by J."""
    w, v = np.linalg.eigh(H0 + scale * H)
    return level_energies(H0 + scale * H, j_subspaces(v[:, :21], J2)), w


second = {J: sum(second_order(J, t) for t in terms if t != "3F")
          for J in first}
full, all_energies = full_levels(1.0)
weak, _ = full_levels(0.1)
for J in (2.0, 4.0):
    # third order is below one per cent of second order at this strength
    assert abs((weak[J] - 0.1 * first[J]) / (0.01 * second[J]) - 1) < 0.02
    assert full[J] < first[J]
assert abs(full[3.0] - first[3.0]) < 1e-11
assert abs(second_order(2.0, "1D") - second[2.0]) < 1e-12
assert abs(second_order(4.0, "1G") - second[4.0]) < 1e-12
total_shift = all_energies.sum() - np.trace(H0).real
assert abs(total_shift) < 1e-11
assert weighted_sum(full) < 0

print("Worked example: d2, term energies in Ry: "
      + ", ".join(f"{t} {q[2]:.2f}" for t, q in terms.items()))
print("Shifts of 3F in mRy:")
for J in sorted(first):
    print(f"  J={J:g}: weight {2 * J + 1:g}, first order "
          f"{first[J] * 1e3:.4f}, weight x shift "
          f"{(2 * J + 1) * first[J] * 1e3:.4f}")
    print(f"       second-order part {clean(second[J] * 1e3, 4)}, "
          f"full diagonalization {full[J] * 1e3:.4f}")
print("Weighted sum of 3F shifts, first order: "
      f"{clean(weighted_sum(first) * 1e3, 4)} mRy")
print("Weighted sum, second-order part: "
      f"{weighted_sum(second) * 1e3:.4f} mRy")
print("Weighted sum, full diagonalization: "
      f"{weighted_sum(full) * 1e3:.4f} mRy")
print("Shift of the 3F centre (sum/21), full: "
      f"{weighted_sum(full) / 21 * 1e3:.4f} mRy")
print("Sum of shifts of all 45 states, full: "
      f"{clean(total_shift * 1e3, 4)} mRy")
for label, E in (("first order", first), ("full", full)):
    g3, g4 = E[3.0] - E[2.0], E[4.0] - E[3.0]
    print(f"Intervals, {label}: E(3)-E(2) = {g3 * 1e3:.4f} mRy = "
          f"{g3 * RY_TO_CM:.2f} cm^-1")
    print(f"  E(4)-E(3) = {g4 * 1e3:.4f} mRy = {g4 * RY_TO_CM:.2f} cm^-1; "
          f"ratio {g4 / g3:.4f}")
    print(f"  interval/J: {g3 / 3 * 1e3:.4f} mRy (J=3), "
          f"{g4 / 4 * 1e3:.4f} mRy (J=4)")
print(f"Conversion: 1 Ry = {RY_TO_CM:.3f} cm^-1")
print("success")
```

Running it gives:

```
zeta of the d shell in d2, d3, d8: 0.0020 Ry
pd configuration: zeta_p = 0.0060 Ry, zeta_d = 0.0010 Ry
First order, from matrices between determinants:
  d2 3F: A = 1.0000 mRy; E(J)-E(J-1) in mRy: 3.0000 (J=3), 4.0000 (J=4)
  d3 4F: A = 0.6667 mRy; E(J)-E(J-1) in mRy: 1.6667 (J=2.5), 2.3333 (J=3.5), 3.0000 (J=4.5)
  d8 3F: A = -1.0000 mRy; E(J)-E(J-1) in mRy: -3.0000 (J=3), -4.0000 (J=4)
  pd 3F: A = 1.3333 mRy; E(J)-E(J-1) in mRy: 4.0000 (J=3), 5.3333 (J=4)
  pd 3D: A = 0.9167 mRy; E(J)-E(J-1) in mRy: 1.8333 (J=2), 2.7500 (J=3)
Worked example: d2, term energies in Ry: 3F 0.00, 1D 0.08, 3P 0.10, 1G 0.14, 1S 0.35
Shifts of 3F in mRy:
  J=2: weight 5, first order -4.0000, weight x shift -20.0000
       second-order part -0.1200, full diagonalization -4.1142
  J=3: weight 7, first order -1.0000, weight x shift -7.0000
       second-order part 0.0000, full diagonalization -1.0000
  J=4: weight 9, first order 3.0000, weight x shift 27.0000
       second-order part -0.0286, full diagonalization 2.9708
Weighted sum of 3F shifts, first order: 0.0000 mRy
Weighted sum, second-order part: -0.8571 mRy
Weighted sum, full diagonalization: -0.8339 mRy
Shift of the 3F centre (sum/21), full: -0.0397 mRy
Sum of shifts of all 45 states, full: 0.0000 mRy
Intervals, first order: E(3)-E(2) = 3.0000 mRy = 329.21 cm^-1
  E(4)-E(3) = 4.0000 mRy = 438.95 cm^-1; ratio 1.3333
  interval/J: 1.0000 mRy (J=3), 1.0000 mRy (J=4)
Intervals, full: E(3)-E(2) = 3.1142 mRy = 341.75 cm^-1
  E(4)-E(3) = 3.9708 mRy = 435.75 cm^-1; ratio 1.2750
  interval/J: 1.0381 mRy (J=3), 0.9927 mRy (J=4)
Conversion: 1 Ry = 109737.316 cm^-1
success
```
